# Dispersion adhesion of two half-spaces and the contact gap: verification in Python

```python
# Result under test: two half-spaces whose atoms attract as -C/r^6 need the
# work W = A/(12 pi D0^2) per unit area to be separated from gap D0 to infinity,
# with A = pi^2 C rho^2 (identical bodies, rho = atoms per volume).
# Also tested: pressure, finite slabs, r^-12 repulsion, and the meaning of D0
# for simple cubic crystals of plane spacing d. Hartree atomic units throughout.
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.special import zeta

pair_C = 100.0
spacing = 5.0
density = 1.0 / spacing**3
gap0 = 3.0
hartree = constants.physical_constants["Hartree energy"][0]
bohr = constants.physical_constants["Bohr radius"][0]
to_J_m2 = hartree / bohr**2
to_GPa = hartree / bohr**3 / 1e9

hamaker = np.pi**2 * pair_C * density**2


def work_formula(gap):
    return hamaker / (12 * np.pi * gap**2)


# Quadrature straight from the pair law
gauss_x, gauss_w = np.polynomial.legendre.leggauss(60)
unit_x, unit_w = (gauss_x + 1) / 2, gauss_w / 2


def half_line(scale):
    """Nodes and weights for an integral from 0 to infinity."""
    return scale * unit_x / (1 - unit_x), scale * unit_w / (1 - unit_x)**2


def body_integral(kernel, gap, thickness=None):
    """Integrate kernel(z, r^2) over both depths and the lateral plane."""
    s, ws = half_line(gap)
    if thickness is None:
        depth, wd = half_line(gap)
    else:
        depth, wd = thickness * unit_x, thickness * unit_w
    z = (gap + depth[:, None] + depth[None, :])[:, :, None]
    values = kernel(z, z**2 + s**2)
    return density**2 * (wd @ (values @ (2 * np.pi * s * ws)) @ wd)


def attraction(z, r2):
    return pair_C / r2**3


def normal_force(z, r2):
    return 6 * pair_C * z / r2**4


# One atom above a half-space
s, ws = half_line(gap0)
depth, wd = half_line(gap0)
r2 = (gap0 + depth[:, None])**2 + s**2
atom_numeric = -density * pair_C * (wd @ (r2**-3 @ (2 * np.pi * s * ws)))
atom_formula = -np.pi * pair_C * density / (6 * gap0**3)
assert abs(atom_numeric / atom_formula - 1) < 1e-5

# Two half-spaces, at several gaps
for gap in (2.0, gap0, 7.0):
    assert abs(body_integral(attraction, gap) / work_formula(gap) - 1) < 1e-5
work_numeric = body_integral(attraction, gap0)
work0 = work_formula(gap0)

# Pressure from pair forces, then mechanical work of separation
pressure_numeric = body_integral(normal_force, gap0)
pressure_formula = hamaker / (6 * np.pi * gap0**3)
assert abs(pressure_numeric / pressure_formula - 1) < 1e-5
path_x, path_w = np.polynomial.legendre.leggauss(8)
path_v, path_w = (path_x + 1) / 2, path_w / 2
work_path = sum(w * body_integral(normal_force, gap0 / v) * gap0 / v**2
                for v, w in zip(path_v, path_w))
assert abs(work_path / work0 - 1) < 1e-5

# Slabs of finite thickness
slab_fraction = {}
for multiple in (1, 10):
    t = multiple * gap0
    numeric = body_integral(attraction, gap0, t)
    formula = hamaker / (12 * np.pi) * (
        gap0**-2 - 2 * (gap0 + t)**-2 + (gap0 + 2 * t)**-2)
    assert abs(numeric / formula - 1) < 1e-5
    slab_fraction[multiple] = numeric / work0

# Pair repulsion B/r^12, with B chosen to put the predicted minimum at gap0
pair_B = 7.5 * pair_C * gap0**6


def repulsion(z, r2):
    return pair_B / r2**6


repulsion_numeric = body_integral(repulsion, gap0)
repulsion_formula = np.pi * pair_B * density**2 / (360 * gap0**8)
assert abs(repulsion_numeric / repulsion_formula - 1) < 1e-5


def total_energy(gap):
    return body_integral(lambda z, r2: repulsion(z, r2) - attraction(z, r2), gap)


minimum = minimize_scalar(lambda g: total_energy(g) / work0,
                          bounds=(0.7 * gap0, 2 * gap0), method="bounded",
                          options={"xatol": 1e-6})
gap_min = minimum.x
net_work = -total_energy(gap_min)
net_fraction = net_work / work_formula(gap_min)
assert abs(gap_min / gap0 - 1) < 1e-3
assert abs(net_fraction - 0.75) < 1e-3

# Simple cubic crystals; lengths in this part are in units of the spacing d
index = np.arange(-300, 301)


def plane_sum(z, shift):
    """Sum of r^-6 from one atom to a square-lattice plane at height z."""
    lateral2 = (index[:, None] + shift[0])**2 + (index[None, :] + shift[1])**2
    return np.sum(1.0 / (lateral2 + z * z)**3)


def lattice_work(plane_gap, shifts):
    """Work per area; planes beyond 12 d are smeared, nearer ones explicit."""
    count = np.arange(1, 20001)
    z = plane_gap + count - 1.0
    sums = np.pi / (2 * z**4)
    for i in np.flatnonzero(z <= 12):
        sums[i] = np.mean([plane_sum(z[i], shift) for shift in shifts])
    return pair_C / spacing**8 * np.sum(count * sums)


on_top = [(0.0, 0.0)]
hollow = [(0.5, 0.5)]
all_shifts = [(i / 4, j / 4) for i in range(4) for j in range(4)]

plane_average = np.mean([plane_sum(1.0, shift) for shift in all_shifts])
assert abs(plane_average / (np.pi / 2) - 1) < 1e-6

wide_ratio = {}
for wide in (4, 10):
    wide_ratio[wide] = (lattice_work(wide + 1.0, on_top)
                        / work_formula(wide * spacing))
    # the next term of the expansion is of order (d/D)^4
    assert abs(wide_ratio[wide] - (1 - 0.5 / wide**2)) < 1.0 / wide**4

contact = {}
for name, shifts in (("averaged", all_shifts), ("on-top", on_top),
                     ("hollow", hollow)):
    work = lattice_work(1.0, shifts)
    contact[name] = (work, np.sqrt(hamaker / (12 * np.pi * work)))
cutoff_formula = spacing / np.sqrt(6 * zeta(3))
assert abs(contact["averaged"][1] / cutoff_formula - 1) < 1e-5
assert contact["hollow"][0] < contact["averaged"][0] < contact["on-top"][0]

print(f"Pair coefficient C = {pair_C:.1f} E_h a0^6")
print(f"Plane spacing d = {spacing:.1f} a0")
print(f"Atom density rho = {density:.4f} a0^-3")
print(f"Contact gap D0 = {gap0:.1f} a0 = {gap0 * bohr * 1e9:.4f} nm")
print(f"Hamaker constant A = {hamaker:.6f} E_h = {hamaker * hartree:.4e} J")
print(f"Atom-half-space energy at D0, quadrature = {atom_numeric:.6e} E_h")
print(f"Atom-half-space energy at D0, formula = {atom_formula:.6e} E_h")
print(f"Adhesion work W, quadrature = {work_numeric:.6e} E_h/a0^2")
print(f"Adhesion work W, formula = {work0:.6e} E_h/a0^2")
print(f"Adhesion work W, formula = {work0 * to_J_m2:.4f} J/m^2")
print(f"Energy per surface W/2 = {work0 * to_J_m2 / 2:.4f} J/m^2")
print(f"Pressure at D0, from pair forces = {pressure_numeric:.6e} E_h/a0^3")
print(f"Pressure at D0, formula = {pressure_formula:.6e} E_h/a0^3")
print(f"Pressure at D0, formula = {pressure_formula * to_GPa:.4f} GPa")
print(f"Work from integrated pressure = {work_path:.6e} E_h/a0^2")
for multiple, fraction in slab_fraction.items():
    print(f"Fraction of W for slabs of thickness {multiple} D0 = {fraction:.4f}")
print(f"Repulsion coefficient B = {pair_B:.4e} E_h a0^12")
print(f"Repulsion energy at D0, quadrature = {repulsion_numeric:.6e} E_h/a0^2")
print(f"Gap at energy minimum with repulsion = {gap_min:.4f} a0")
print(f"Net work from that minimum = {net_work * to_J_m2:.4f} J/m^2")
print(f"Net work / attractive work at that gap = {net_fraction:.4f}")
for wide, ratio in wide_ratio.items():
    print(f"Lattice / continuum work at D = {wide} d: {ratio:.5f}")
print(f"Predicted effective D0 = d/sqrt(6 zeta(3)) = {cutoff_formula:.4f} a0")
print(f"Ratio d / effective D0 = {spacing / cutoff_formula:.4f}")
for name, (work, cutoff) in contact.items():
    print(f"Crystal contact, {name}: W = {work * to_J_m2:.4f} J/m^2")
    print(f"Crystal contact, {name}: effective D0 = {cutoff:.4f} a0")
print("ALL CHECKS PASSED")
```

Printed output:

```
Pair coefficient C = 100.0 E_h a0^6
Plane spacing d = 5.0 a0
Atom density rho = 0.0080 a0^-3
Contact gap D0 = 3.0 a0 = 0.1588 nm
Hamaker constant A = 0.063165 E_h = 2.7539e-19 J
Atom-half-space energy at D0, quadrature = -1.551404e-02 E_h
Atom-half-space energy at D0, formula = -1.551404e-02 E_h
Adhesion work W, quadrature = 1.861685e-04 E_h/a0^2
Adhesion work W, formula = 1.861685e-04 E_h/a0^2
Adhesion work W, formula = 0.2898 J/m^2
Energy per surface W/2 = 0.1449 J/m^2
Pressure at D0, from pair forces = 1.241123e-04 E_h/a0^3
Pressure at D0, formula = 1.241123e-04 E_h/a0^3
Pressure at D0, formula = 3.6515 GPa
Work from integrated pressure = 1.861685e-04 E_h/a0^2
Fraction of W for slabs of thickness 1 D0 = 0.6111
Fraction of W for slabs of thickness 10 D0 = 0.9857
Repulsion coefficient B = 5.4675e+05 E_h a0^12
Repulsion energy at D0, quadrature = 4.654211e-05 E_h/a0^2
Gap at energy minimum with repulsion = 3.0000 a0
Net work from that minimum = 0.2174 J/m^2
Net work / attractive work at that gap = 0.7500
Lattice / continuum work at D = 4 d: 0.97053
Lattice / continuum work at D = 10 d: 0.99505
Predicted effective D0 = d/sqrt(6 zeta(3)) = 1.8618 a0
Ratio d / effective D0 = 2.6856
Crystal contact, averaged: W = 0.7526 J/m^2
Crystal contact, averaged: effective D0 = 1.8618 a0
Crystal contact, on-top: W = 0.8209 J/m^2
Crystal contact, on-top: effective D0 = 1.7826 a0
Crystal contact, hollow: W = 0.6988 J/m^2
Crystal contact, hollow: effective D0 = 1.9320 a0
ALL CHECKS PASSED
```
